# Ledge model of orientation-dependent regrowth

## Statement

**Conventions.** An amorphous layer regrows epitaxially on a crystal of cubic symmetry. The unit normal $\mathbf n=(n_1,n_2,n_3)$ of the interface points from the crystal into the amorphous material, with components along the cube axes. The speed $v(\mathbf n)$ is measured along $\mathbf n$ and is positive when the crystal grows. Round brackets $(hkl)$ denote one plane, curly brackets $\{hkl\}$ all planes equivalent to it by cubic symmetry, and square brackets $[hkl]$ a direction. In a cubic crystal $[hkl]$ is normal to $(hkl)$.

**Premises.**

1. The interface is a staircase of flat {111} terraces separated by straight, parallel ledges. The crystal grows by attachment at ledges. Terraces do not advance along their own normal, and no new ledges nucleate on them.
2. Every ledge moves along its terrace, perpendicular to its own line, with the same speed $v_L$. This speed is constant in time and independent of ledge height, spacing and direction.
3. The terraces belong to the {111} plane nearest in angle to the local interface. The angle between the two is $\theta$.
4. The interface is described by its mean surface, averaged over the ledges.

**Result A: speed.** Under these premises

$$v=v_L\sin\theta ,\qquad \frac{v(\mathbf n)}{v(001)}=\sqrt{1-|n_1n_2|-|n_2n_3|-|n_3n_1|}.$$

The speed is greatest on {100} and vanishes on {111} and on no other orientation. In particular,

$$\frac{v(110)}{v(001)}=\frac{1}{\sqrt2},\qquad v(111)=0 .$$

**Result B: facets in a fin.** A fin of width $W$ runs along $[1\bar10]$ on a (001) crystal, so that its sidewalls are {110} planes. Regrowth starts from a flat (001) front that spans the fin. If the two lines where the front meets the sidewalls stay fixed, a {111} facet grows from each line. The facets meet at mid-width at the height and time

$$h^*=\frac{W}{\sqrt2},\qquad t^*=\frac{W}{\sqrt2\,v(001)},$$

and regrowth then stops. If the sidewalls impose no condition on the front, it stays flat and advances at $v(001)$.

## Proof of Result A

### Step 1. From ledge speed to interface speed

Let $u$ be the coordinate along the terraces in the direction of ledge motion, and $w$ the coordinate along the terrace normal, pointing into the amorphous material. Let the ledges have height $b$ and spacing $d$ along $u$. The staircase descends by $b$ over each distance $d$, so its mean surface has the tilt

$$\tan\theta=\frac{b}{d}.$$

In a time $t$ each ledge travels $v_Lt$. At a fixed $u$, ledges pass at the rate $v_L/d$, and each one adds a layer of thickness $b$. The mean surface therefore rises along $w$ at the rate

$$\frac{b\,v_L}{d}=v_L\tan\theta .$$

The normal of the mean surface makes the angle $\theta$ with the $w$ axis. A rise $\delta w$ at fixed $u$ thus displaces the surface by $\delta w\cos\theta$ along its normal. Hence

$$v=v_L\tan\theta\cos\theta=v_L\sin\theta .$$

Height and spacing have cancelled except through their ratio, which is fixed by the orientation.

### Step 2. The angle to the nearest {111}

The unit normals of the {111} planes are $(\pm1,\pm1,\pm1)/\sqrt3$, with all combinations of signs. The nearest one has the largest scalar product with $\mathbf n$. That product is largest when each sign agrees with the sign of the corresponding component of $\mathbf n$, so

$$\cos\theta=\frac{|n_1|+|n_2|+|n_3|}{\sqrt3}.$$

Define $q=|n_1n_2|+|n_2n_3|+|n_3n_1|$. Since $n_1^2+n_2^2+n_3^2=1$, the square of the numerator is $1+2q$. Therefore

$$\sin^2\theta=1-\frac{1+2q}{3}=\frac23\,(1-q).$$

With Step 1 this gives

$$v(\mathbf n)=v_L\sqrt{\tfrac23}\,\sqrt{1-q}.$$

For (001) two components vanish and $q=0$, so $v(001)=v_L\sqrt{2/3}$. Division by this value gives the formula of Result A.

### Step 3. Extremes and particular planes

For a plane $(hkl)$ with non-negative indices, the components of $\mathbf n$ are $h$, $k$ and $l$ divided by $\sqrt{h^2+k^2+l^2}$. Then

$$1-q=\frac{h^2+k^2+l^2-hk-kl-lh}{h^2+k^2+l^2}
=\frac{(h-k)^2+(k-l)^2+(l-h)^2}{2(h^2+k^2+l^2)}.$$

Planes with negative indices follow by replacing each index with its magnitude. The same algebra holds for arbitrary real components.

The numerator is a sum of squares. It vanishes if and only if the three magnitudes are equal, which is the {111} orientation. The greatest speed requires $q=0$. Each of the three products in $q$ must then be zero, so two components of $\mathbf n$ vanish, which is the {100} orientation.

For (110) the formula gives $1-q=1/2$, hence $v(110)/v(001)=1/\sqrt2$. The table lists this and other planes.

| Plane | $\theta$ (degrees) | $1-q$ | $v/v_L$ | $v/v(001)$ |
|---|---|---|---|---|
| (001) | 54.7 | 1 | 0.816 | 1 |
| (110) | 35.3 | 1/2 | 0.577 | 0.707 |
| (113) | 29.5 | 4/11 | 0.492 | 0.603 |
| (112) | 19.5 | 1/6 | 0.333 | 0.408 |
| (111) | 0 | 0 | 0 | 0 |

This completes the proof of Result A.

## Proof of Result B

### Step 4. Equation of motion of the front

Take $x$ across the fin along $[110]$, with the sidewalls at $x=0$ and $x=W$, and $y$ upward along $[001]$. The crystal lies below the front $y=\eta(x,t)$, and the front does not vary along the fin. The fin keeps its shape during regrowth. Write $p=\partial\eta/\partial x$ for the slope.

In the $(x,y)$ plane the normal is $(-p,1)/\sqrt{1+p^2}$. A unit vector along $x$ has the cube-axis components $(1,1,0)/\sqrt2$, so

$$\mathbf n=\frac{1}{\sqrt{1+p^2}}\left(-\frac{p}{\sqrt2},\,-\frac{p}{\sqrt2},\,1\right).$$

Step 2 now gives

$$\cos\theta=\frac{1+\sqrt2\,|p|}{\sqrt{3(1+p^2)}},$$

and therefore

$$\sin^2\theta=\frac{3+3p^2-(1+\sqrt2|p|)^2}{3(1+p^2)}
=\frac{(\sqrt2-|p|)^2}{3(1+p^2)}.$$

For slopes with $|p|\le\sqrt2$ the positive root is

$$\sin\theta=\frac{\sqrt2-|p|}{\sqrt3\,\sqrt{1+p^2}}.$$

A front that moves at speed $v$ along its normal rises at fixed $x$ at the rate $v\sqrt{1+p^2}$, because the normal makes an angle with cosine $1/\sqrt{1+p^2}$ with the $y$ axis. The square roots cancel, and

$$\frac{\partial\eta}{\partial t}=c\left(\sqrt2-\left|\frac{\partial\eta}{\partial x}\right|\right),\qquad c=\frac{v_L}{\sqrt3}=\frac{v(001)}{\sqrt2}.$$

The flat front $\eta=v(001)\,t$ has zero slope and satisfies this equation. It is the solution when the sidewalls impose no condition, which proves the last sentence of Result B.

### Step 5. Fixed contact lines

Now let the contact lines stay fixed, so that $\eta(0,t)=\eta(W,t)=0$, and let the front start flat, so that $\eta(x,0)=0$. Both conditions are symmetric about $x=W/2$. Seek a symmetric front that does not descend from a sidewall towards mid-width and whose slope does not exceed $\sqrt2$ in magnitude.

In the left half $p\ge0$, and the equation of motion becomes linear:

$$\frac{\partial\eta}{\partial t}+c\,\frac{\partial\eta}{\partial x}=\sqrt2\,c .$$

Follow a point that moves to the right at speed $c$. The left-hand side is the rate of change of $\eta$ seen by this point, so $\eta$ increases along its path at the constant rate $\sqrt2\,c$. Two cases arise when the path is traced back from $(x,t)$.

- If $x>ct$, the path began on the initial front at time zero, where $\eta=0$. It has lasted for the time $t$, so $\eta=\sqrt2\,ct=v(001)\,t$.
- If $x<ct$, the path began at the sidewall, where $\eta=0$. It has lasted for the time $x/c$, so $\eta=\sqrt2\,x$.

The two expressions agree at $x=ct$. With the mirror image in the right half, the front is

$$\eta(x,t)=\min\left\{v(001)\,t,\ \sqrt2\,x,\ \sqrt2\,(W-x)\right\}.$$

Its slopes are $0$ and $\pm\sqrt2$, with the signs and within the bound assumed above.

### Step 6. The inclined parts are {111} facets

Setting $p=\sqrt2$ in the expression for $\mathbf n$ gives $(-1,-1,1)/\sqrt3$, the normal of $(\bar1\bar11)$. Setting $p=-\sqrt2$ gives $(1,1,1)/\sqrt3$, the normal of $(111)$. Both inclined parts are therefore {111} facets, and by Result A they do not move along their normals.

The edge between the left facet and the flat top lies at $x=ct$, $y=\sqrt2\,ct$. It climbs along the facet at the speed

$$\sqrt{c^2+2c^2}=\sqrt3\,c=v_L ,$$

which is the ledge speed. The facet lengthens at this rate while the flat top shrinks.

### Step 7. Arrest and regrown area

The flat top has the width $W-2ct=W-\sqrt2\,v(001)\,t$. It vanishes at

$$t^*=\frac{W}{2c}=\frac{W}{\sqrt2\,v(001)},$$

when the height is $h^*=v(001)\,t^*=W/\sqrt2$. From then on the front consists of two {111} facets. Their speed is zero and, by premise 1, no new ledges nucleate on them, so regrowth stops. This proves Result B, provided that the amorphous part of the fin is taller than $h^*$.

The regrown area of the cross-section follows from the same front. At a time $t\le t^*$ the top is at the height $h=v(001)\,t$. A rectangle of area $Wh$ lacks two triangles, each of height $h$ and base $h/\sqrt2$. Hence

$$A(t)=Wh-\frac{h^2}{\sqrt2},\qquad A(t^*)=\frac{W^2}{2\sqrt2}.$$

For an amorphous part of height $H>h^*$, the fraction regrown at arrest is

$$f=\frac{A(t^*)}{WH}=\frac{W}{2\sqrt2\,H}.$$

## Numerical illustration: an amorphised silicon fin

Consider a model silicon fin of width $W=$ 10 nm with the orientation of Result B. Its amorphous part has an assumed height $H=$ 30 nm above the crystalline base. The (001) regrowth speed at the anneal temperature is assumed to be 0.1 nm/s. The results below belong to this model.

**Speeds.** The ledge speed is $v_L=\sqrt{3/2}\,v(001)=$ 0.122 nm/s. A (110) front would advance at 0.0707 nm/s, and a (111) front would stand still.

**Fixed contact lines.** After 40 s the flat top has risen to 4.00 nm and narrowed to 4.34 nm. The regrown area is then 28.7 nm². The facets meet after

$$t^*=\frac{W}{\sqrt2\,v(001)}=70.7\ \text{s}$$

at the height $h^*=$ 7.07 nm. This is less than $H$, as Result B requires. The regrown fraction at arrest is $f=$ 11.8 %, and a longer anneal does not increase it within the model.

**Sidewalls without influence.** The flat front crosses the whole amorphous height in $H/v(001)=$ 300 s. With the same ledge speed, the condition at the sidewalls thus decides between complete regrowth and arrest at a ridge bounded by two {111} facets.